# Vertical Momentum Transfer of a Rotated 32 nm Grating in Transmission Scattering: a program that tests the result

```python
"""
Result under test: a grating of pitch p, rotated by omega about its lines in
X-ray transmission, has in order n the vertical momentum transfer
    q_z = sqrt(k^2 - (k sin(omega) + Q)^2) - k cos(omega),  Q = 2 pi n / p,
which tends to -Q tan(omega) when k >> Q.
Symbols: k = 2 pi / wavelength; x = repeat direction, z = grating normal;
q = k_out - k_in in the sample frame. Lengths in nm, momenta in 1/nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import erf

pitch = 32.0
order = 5
max_angle_deg = 60.0
energy_keV = 17.0
height = 50.0            # rough typical line height
grading = 0.5            # rough Gaussian width of top and bottom edges
wafer_mm = 0.775         # rough typical wafer thickness
attenuation_mm = 0.6     # rough attenuation length of silicon at 17 keV
angle_error_deg = 0.1
axis_error_deg = 1.0

wavelength = const.h * const.c / (energy_keV * 1e3 * const.e) * 1e9
k = 2 * np.pi / wavelength
Q = 2 * np.pi * order / pitch
omega = np.radians(max_angle_deg)


def exact_qz(Qx, angle, axis_error=0.0, delta=0.0):
    """Elastic q_z; delta is the refractive index decrement of the layer."""
    kx = k * np.sin(angle) * np.cos(axis_error)
    ky = k * np.sin(angle) * np.sin(axis_error)
    k2 = k**2 * (1 - 2 * delta)
    return np.sqrt(k2 - (kx + Qx)**2 - ky**2) - np.sqrt(k2 - kx**2 - ky**2)


def peak_from_wave_sum(n, angle):
    """Find peak n by summing waves from 41 lines in the laboratory frame."""
    lines = np.arange(-20, 21) * pitch
    ex = np.array([np.cos(angle), np.sin(angle)])
    ez = np.array([-np.sin(angle), np.cos(angle)])
    side = np.sign(n)

    def transfer(t):
        # cos(t) - 1 is written as -2 sin^2(t/2) to avoid cancellation
        return k * np.array([np.sin(t), -2 * np.sin(t / 2)**2])

    def intensity(t):
        q = transfer(np.atleast_1d(t))
        phase = np.outer(ex @ q, lines)
        return np.abs(np.exp(1j * phase).sum(axis=1))**2

    scan = side * np.linspace(0.001, 0.03, 20001)
    signal = intensity(scan)
    mid = signal[1:-1]
    is_peak = (mid > signal[:-2]) & (mid >= signal[2:])
    strong = mid > 0.5 * len(lines)**2
    index = np.where(is_peak & strong)[0][abs(n) - 1] + 1
    low, high = sorted((scan[index - 1], scan[index + 1]))
    best = minimize_scalar(lambda t: -intensity(t)[0], bounds=(low, high),
                           method="bounded", options={"xatol": 1e-12})
    q = transfer(best.x)
    return ex @ q, ez @ q


# Position of the peak: explicit wave sum against the derived expression
for n in (order, -order):
    for angle in (-omega, -0.5, 0.0, 0.5, omega):
        qx_sum, qz_sum = peak_from_wave_sum(n, angle)
        Qn = 2 * np.pi * n / pitch
        assert abs(qx_sum - Qn) < 1e-5
        assert abs(qz_sum - exact_qz(Qn, angle)) < 2e-5
sum_plus = peak_from_wave_sum(order, omega)[1]
sum_minus = peak_from_wave_sum(order, -omega)[1]
mirror = peak_from_wave_sum(-order, -omega)[1]
assert abs(mirror - sum_plus) < 2e-5

# Expansion in Q: numerical Taylor coefficients against the derived ones
mp.mp.dps = 40
for angle in (-omega, 0.4, omega):
    a, km = mp.mpf(float(angle)), mp.mpf(float(k))
    numeric = mp.taylor(
        lambda u: mp.sqrt(km**2 - (km * mp.sin(a) + u)**2), 0, 3)
    derived = [km * mp.cos(a), -mp.tan(a), -1 / (2 * km * mp.cos(a)**3),
               -mp.sin(a) / (2 * km**2 * mp.cos(a)**5)]
    for x, y in zip(numeric, derived):
        assert abs(x - y) < mp.mpf(10)**-9 * abs(y)

small_reach = Q * np.tan(omega)
second = Q**2 / (2 * k * np.cos(omega)**3)
third = Q**3 * np.sin(omega) / (2 * k**2 * np.cos(omega)**5)
qz_plus, qz_minus = exact_qz(Q, omega), exact_qz(Q, -omega)
span = qz_minus - qz_plus
assert abs(qz_plus + small_reach + second + third) < 3e-4
assert abs(qz_minus - small_reach + second - third) < 3e-4

# Slope with angle, and extremes at the ends of the rotation
angles = np.linspace(-omega, omega, 2001)
assert np.all(np.diff(exact_qz(Q, angles)) < 0)
for angle in (-omega, 0.0, omega):
    beta = np.arcsin(np.sin(angle) + Q / k)
    slope = k * np.sin(angle - beta) / np.cos(beta)
    step = 1e-4
    finite = (exact_qz(Q, angle + step)
              - exact_qz(Q, angle - step)) / (2 * step)
    assert abs(finite / slope - 1) < 1e-5

# Fourier transform of a graded line: quadrature against closed form
z = np.linspace(-30, 30, 1201)
root = np.sqrt(2) * grading
profile = 0.5 * (erf((z + height / 2) / root) - erf((z - height / 2) / root))
q_grid = np.linspace(qz_plus, qz_minus, 6001)
amplitude = np.cos(np.outer(q_grid, z)) @ profile * (z[1] - z[0])
closed = (height * np.sinc(q_grid * height / (2 * np.pi))
          * np.exp(-0.5 * (q_grid * grading)**2))
assert np.max(np.abs(amplitude - closed)) < 1e-6 * height
power = amplitude**2
zeros_seen = int(np.sum((power[1:-1] < power[:-2])
                        & (power[1:-1] <= power[2:])))
fringe = 2 * np.pi / height
assert zeros_seen == int(-qz_plus / fringe) + int(qz_minus / fringe)

# Depth response: first zero of the band-limited point image
dq = span / 1000
q_mid = qz_plus + (np.arange(1000) + 0.5) * dq
depth = np.arange(0.1, 3.0, 0.001)
response = np.abs(np.exp(1j * np.outer(depth, q_mid)).sum(axis=1)) * dq
dips = (response[1:-1] < response[:-2]) & (response[1:-1] < response[2:])
first_zero = depth[1:-1][dips][0]
depth_scale = 2 * np.pi / span
assert abs(first_zero - depth_scale) < 0.002

# Sizes of the neglected effects at +60 degrees
err = np.radians(angle_error_deg)
angle_shift = abs(exact_qz(Q, omega + err) - qz_plus)
axis_shift = abs(exact_qz(Q, omega, np.radians(axis_error_deg)) - qz_plus)
r_e = const.value("classical electron radius") * 1e9
a_si = const.value("lattice parameter of silicon") * 1e9
electron_density = 8 * 14 / a_si**3
delta = r_e * wavelength**2 * electron_density / (2 * np.pi)
refraction_shift = abs(exact_qz(Q, omega, delta=delta) - qz_plus)
beta = np.arcsin(np.sin(omega) + Q / k)
linear = k * delta * (1 / np.cos(beta) - 1 / np.cos(omega))
assert abs(refraction_shift / linear - 1) < 1e-3
curvature_shift = abs(qz_plus) - small_reach
assert curvature_shift > max(angle_shift, axis_shift, refraction_shift)
trans_0 = np.exp(-wafer_mm / attenuation_mm)
trans_60 = np.exp(-wafer_mm / (attenuation_mm * np.cos(omega)))
top = abs(qz_plus)
envelope_sharp = (2 / (top * height))**2
grading_factor = np.exp(-(top * grading)**2)

print(f"pitch                              {pitch:.1f} nm")
print(f"diffraction order                  {order}")
print(f"largest rotation                   {max_angle_deg:.1f} deg")
print(f"tangent of largest rotation        {np.tan(omega):.5f}")
print(f"photon energy                      {energy_keV:.1f} keV")
print(f"wavelength                         {wavelength:.5f} nm")
print(f"wave number k                      {k:.3f} 1/nm")
print(f"lateral transfer Q                 {Q:.5f} 1/nm")
print(f"ratio Q/k                          {Q / k:.5f}")
print(f"small-angle reach |q_z|            {small_reach:.4f} 1/nm")
print(f"small-angle reach |q_z|            {small_reach / 10:.5f} 1/angstrom")
print(f"small-angle span                   {2 * small_reach:.4f} 1/nm")
print(f"second-order term, size            {second:.5f} 1/nm")
print(f"third-order term, size             {third:.5f} 1/nm")
print(f"exact q_z at +60 deg               {qz_plus:.4f} 1/nm")
print(f"exact q_z at -60 deg               {qz_minus:.4f} 1/nm")
print(f"exact q_z at 0 deg                 {exact_qz(Q, 0.0):.5f} 1/nm")
print(f"wave-sum q_z at +60 deg            {sum_plus:.4f} 1/nm")
print(f"wave-sum q_z at -60 deg            {sum_minus:.4f} 1/nm")
print(f"wave-sum q_z, order -5, -60 deg    {mirror:.4f} 1/nm")
print(f"exact span W                       {span:.4f} 1/nm")
print(f"exact span W                       {span / 10:.5f} 1/angstrom")
print(f"depth scale 2 pi/W                 {depth_scale:.3f} nm")
print(f"first zero of depth response       {first_zero:.3f} nm")
print(f"line height (rough)                {height:.1f} nm")
print(f"edge grading (rough)               {grading:.1f} nm")
print(f"fringe spacing 2 pi/h              {fringe:.4f} 1/nm")
print(f"fringe zeros in the range          {zeros_seen}")
print(f"curvature shift at +60 deg         {curvature_shift:.4f} 1/nm")
print(f"curvature shift, relative          "
      f"{100 * curvature_shift / small_reach:.2f} %")
print(f"assumed angle error                {angle_error_deg:.1f} deg")
print(f"shift from angle error             {angle_shift:.5f} 1/nm")
print(f"assumed axis misalignment          {axis_error_deg:.1f} deg")
print(f"shift from axis misalignment       {axis_shift:.6f} 1/nm")
print(f"silicon index decrement            {delta:.3e}")
print(f"shift from refraction              {refraction_shift:.2e} 1/nm")
print(f"wafer thickness (rough)            {wafer_mm:.3f} mm")
print(f"attenuation length (rough)         {attenuation_mm:.1f} mm")
print(f"direct-beam transmission at 0 deg  {trans_0:.3f}")
print(f"direct-beam transmission at 60 deg {trans_60:.3f}")
print(f"sharp-edge envelope at +60 deg     {envelope_sharp:.2e}")
print(f"edge-grading factor at +60 deg     {grading_factor:.3f}")
print(f"total envelope at +60 deg          "
      f"{envelope_sharp * grading_factor:.2e}")
print("verified")
```

Output:

```
pitch                              32.0 nm
diffraction order                  5
largest rotation                   60.0 deg
tangent of largest rotation        1.73205
photon energy                      17.0 keV
wavelength                         0.07293 nm
wave number k                      86.151 1/nm
lateral transfer Q                 0.98175 1/nm
ratio Q/k                          0.01140
small-angle reach |q_z|            1.7004 1/nm
small-angle reach |q_z|            0.17004 1/angstrom
small-angle span                   3.4009 1/nm
second-order term, size            0.04475 1/nm
third-order term, size             0.00177 1/nm
exact q_z at +60 deg               -1.7471 1/nm
exact q_z at -60 deg               1.6574 1/nm
exact q_z at 0 deg                 -0.00559 1/nm
wave-sum q_z at +60 deg            -1.7471 1/nm
wave-sum q_z at -60 deg            1.6574 1/nm
wave-sum q_z, order -5, -60 deg    -1.7471 1/nm
exact span W                       3.4044 1/nm
exact span W                       0.34044 1/angstrom
depth scale 2 pi/W                 1.846 nm
first zero of depth response       1.846 nm
line height (rough)                50.0 nm
edge grading (rough)               0.5 nm
fringe spacing 2 pi/h              0.1257 1/nm
fringe zeros in the range          26
curvature shift at +60 deg         0.0466 1/nm
curvature shift, relative          2.74 %
assumed angle error                0.1 deg
shift from angle error             0.00731 1/nm
assumed axis misalignment          1.0 deg
shift from axis misalignment       0.000270 1/nm
silicon index decrement            1.668e-06
shift from refraction              1.21e-05 1/nm
wafer thickness (rough)            0.775 mm
attenuation length (rough)         0.6 mm
direct-beam transmission at 0 deg  0.275
direct-beam transmission at 60 deg 0.076
sharp-edge envelope at +60 deg     5.24e-04
edge-grading factor at +60 deg     0.466
total envelope at +60 deg          2.44e-04
verified
```
